# Shortest monolayer formation time from an unstirred solution

A flat surface takes up molecules from a liquid at rest. Five problems lead to the earliest time at which a monolayer can be complete. Each solution follows its problem directly, and each "Predict" line marks a place to stop and commit to an answer before reading on.

**Premises and conventions**

- The liquid fills the half-space $x>0$, and the surface lies at $x=0$. Concentration depends on $x$ and the time $t$ alone.
- Molecules move by diffusion with a constant coefficient $D$. There is no flow and no reaction in the liquid.
- At $t=0$ the concentration is $c$ everywhere in the liquid, and the surface is empty. Far from the surface the concentration stays at $c$.
- $C(x,t)$ is the number of molecules per volume and $\Gamma(t)$ the number adsorbed per area. A complete monolayer has $\Gamma=\Gamma_m$.
- The flux $J(t)$ is counted positive towards the surface. Fick's first law then reads $J=D\,\partial C/\partial x$ at $x=0$, and $d\Gamma/dt=J$.

## Problem 1: The depleted layer

Let the surface be a perfect sink: every molecule that arrives is captured, so $C(0,t)=0$ for $t>0$. Find $C(x,t)$.

**Predict:** The problem contains no given length. Which combination of $x$, $D$ and $t$ can the ratio $C/c$ depend on?

### Solution

The dimensionless combination is $x/\sqrt{Dt}$, up to a numerical factor. Choose

$$\eta=\frac{x}{2\sqrt{Dt}},\qquad C=c\,g(\eta).$$

The two derivatives in the diffusion equation $\partial C/\partial t=D\,\partial^2C/\partial x^2$ are

$$\frac{\partial C}{\partial t}=-\frac{c\,\eta}{2t}\,g'(\eta),\qquad \frac{\partial^2 C}{\partial x^2}=\frac{c}{4Dt}\,g''(\eta).$$

Inserting them gives an ordinary differential equation:

$$g''+2\eta g'=0\quad\Rightarrow\quad g'(\eta)=A\,e^{-\eta^2}.$$

The sink requires $g(0)=0$. The initial state and the distant liquid both require $g(\infty)=1$. Since $\int_0^\infty e^{-\eta^2}d\eta=\sqrt\pi/2$, the constant is $A=2/\sqrt\pi$, and

$$C(x,t)=c\,\operatorname{erf}\!\left(\frac{x}{2\sqrt{Dt}}\right).$$

The depleted layer keeps its shape while its thickness grows as $\sqrt{t}$.

## Problem 2: Uptake by the perfect sink

Find the flux $J(t)$ and the uptake $\Gamma(t)$ for the profile of Problem 1. Confirm the uptake by counting the molecules that are missing from the liquid.

**Predict:** The concentration drop $c$ is spread over a layer whose thickness grows as $\sqrt t$. How does the flux change with time, and what power of $t$ does its integral follow?

### Solution

The slope of the error function at the origin is $2/\sqrt\pi$. Therefore

$$J(t)=D\,\frac{2}{\sqrt\pi}\,\frac{c}{2\sqrt{Dt}}=c\sqrt{\frac{D}{\pi t}}.$$

The flux falls as $t^{-1/2}$. It diverges at $t=0$, but its integral is finite:

$$\Gamma(t)=\int_0^t c\sqrt{\frac{D}{\pi t'}}\,dt'=2c\sqrt{\frac{Dt}{\pi}}.$$

For the count in the liquid, write $\operatorname{erfc}=1-\operatorname{erf}$ and integrate by parts:

$$\int_0^\infty\operatorname{erfc}(\eta)\,d\eta=\Big[\eta\operatorname{erfc}(\eta)\Big]_0^\infty+\frac{2}{\sqrt\pi}\int_0^\infty\eta\,e^{-\eta^2}d\eta=\frac{1}{\sqrt\pi}.$$

The number of missing molecules per area is then

$$\int_0^\infty (c-C)\,dx=2c\sqrt{Dt}\int_0^\infty\operatorname{erfc}(\eta)\,d\eta=2c\sqrt{\frac{Dt}{\pi}}.$$

Both counts agree: each molecule missing from the liquid is on the surface.

## Problem 3: Can another surface collect faster?

Now drop the perfect sink. The surface may capture slowly, fill up or release molecules again. Whatever it does, the concentration next to it is some bounded function $c_s(t)=C(0,t)\ge 0$. Express $\Gamma(t)$ through $c_s$, and show that the perfect sink gives an upper bound.

**Predict:** Diffusion responds to the shortfall $c-c_s(t)$ at the surface. What is the largest value this shortfall can have?

### Solution

Use the depletion $u=c-C$. It obeys the diffusion equation, vanishes at $t=0$ and has the surface value $u_s(t)=c-c_s(t)$. With the Laplace transform $\hat u(x,p)=\int_0^\infty e^{-pt}u(x,t)\,dt$, the diffusion equation becomes

$$p\,\hat u=D\,\frac{d^2\hat u}{dx^2}.$$

The solution that vanishes far from the surface is

$$\hat u(x,p)=\hat u_s(p)\,e^{-x\sqrt{p/D}}.$$

The flux towards the surface is $J=-D\,\partial u/\partial x$ at $x=0$, so $\hat J=\sqrt{Dp}\;\hat u_s$. Because $\Gamma(0)=0$, integration over time divides the transform by $p$:

$$\hat\Gamma(p)=\frac{\hat J(p)}{p}=\sqrt{D}\;\frac{1}{\sqrt p}\;\hat u_s(p).$$

**Predict:** A product of transforms belongs to a convolution in time. Which function of time has the transform $1/\sqrt p$?

It is $1/\sqrt{\pi t}$. The convolution theorem gives

$$\Gamma(t)=\sqrt{\frac{D}{\pi}}\int_0^t\frac{c-c_s(\tau)}{\sqrt{t-\tau}}\,d\tau.$$

The weight $1/\sqrt{t-\tau}$ is positive, and $c_s\ge0$ means $c-c_s\le c$. Replacing the numerator by $c$ can therefore only raise the integral:

$$\Gamma(t)\le c\sqrt{\frac{D}{\pi}}\int_0^t\frac{d\tau}{\sqrt{t-\tau}}=2c\sqrt{\frac{Dt}{\pi}}.$$

The right-hand side is the uptake of the perfect sink. The proof used no rate law for the surface, so the bound holds for any capture and release kinetics under the stated premises.

## Problem 4: From largest uptake to shortest time

Find the earliest time at which $\Gamma=\Gamma_m$ is possible. Then find the completion time for a surface that holds the adjacent concentration at a constant fraction $f$ of $c$, with $0\le f<1$, until the monolayer is full.

**Predict:** If the concentration is halved, does the shortest time double or quadruple?

### Solution

A complete monolayer at time $t$ requires the upper bound to have reached $\Gamma_m$:

$$\Gamma_m\le 2c\sqrt{\frac{Dt}{\pi}}.$$

Both sides are positive, so squaring preserves the inequality. Solving for $t$ gives

$$\boxed{\,t\ge t_{\min}=\frac{\pi\,\Gamma_m^2}{4Dc^2}\,}$$

A surface that remains a perfect sink until it is full reaches $\Gamma_m$ at $t_{\min}$. The bound is thus attained within the model. Halving $c$ quadruples the time.

For the second surface, the shortfall is $(1-f)c$ at all times before completion. The integral of Problem 3 gives

$$\Gamma(t)=2(1-f)c\sqrt{\frac{Dt}{\pi}},\qquad t_f=\frac{t_{\min}}{(1-f)^2}.$$

With $f=1/2$, completion takes four times as long as for the perfect sink.

Two further consequences will help with the application. First, dividing the largest uptake by $\Gamma_m$ bounds the fractional coverage before $t_{\min}$:

$$\frac{\Gamma(t)}{\Gamma_m}\le\sqrt{\frac{t}{t_{\min}}}.$$

Second, the diffusion length at the shortest time follows by inserting $t_{\min}$:

$$2\sqrt{D\,t_{\min}}=\sqrt\pi\,\frac{\Gamma_m}{c}.$$

The coefficient $D$ has cancelled. It sets how long the supply takes, while $\Gamma_m/c$ sets how far into the liquid the depletion extends.

## Problem 5: Octadecanethiol on gold

A flat gold film covers the whole base of a vessel with straight, vertical walls that take up no molecules. Above it stands an unstirred, one-micromolar solution of octadecanethiol in ethanol, deep enough to be treated as the half-space of the premises. The concentration then depends on the height above the gold and on time alone. The initial molar concentration is 0.001 mol/m³. The model uses an assumed diffusion coefficient of 5 × 10⁻¹⁰ m²/s and an assumed monolayer density of 4.5 molecules per nm². Each adsorbed unit uses up one dissolved molecule.

Find:

1. the shortest formation time,
2. the largest possible coverage after 3600 s,
3. the smallest concentration that permits a full monolayer in that time.

**Predict:** Before using $D$, work out the height of a liquid column that contains one monolayer's worth of molecules. Is it nearer to a micrometre or to a millimetre?

### Solution

**Convert the concentration.** Multiplication by the Avogadro constant gives $c=$ 6.02 × 10²⁰ molecules per m³. The column that holds one monolayer's worth of molecules has the height

$$\ell=\frac{\Gamma_m}{c},$$

which is 7.47 mm. The millimetre is the nearer scale. A closed column lower than $\ell$ cannot complete the monolayer at any time, because it contains fewer than $\Gamma_m$ molecules per area.

**Find the shortest time.** In terms of this height,

$$t_{\min}=\frac{\pi\,\ell^2}{4D}.$$

The result is 8.77 × 10⁴ s, or 24.4 hours. This is the model's lower bound for the assumed $D$ and $\Gamma_m$. Slower capture at the gold surface cannot shorten it, by Problem 3.

**Check the supply.** At $t_{\min}$ the diffusion length $2\sqrt{Dt_{\min}}$ is 13.2 mm. At that distance from the gold, Problem 1 gives a concentration of $\operatorname{erf}(1)\,c$, which is 0.843 times the bulk value. The missing molecules, summed over the half-space, amount to one monolayer.

**Predict:** The immersion time of 3600 s is shorter than $t_{\min}$. Does the coverage bound fall in proportion to the time, or more gently?

**Bound the coverage.** It falls as the square root of the time. After 3600 s the fractional coverage is at most

$$\theta_{\max}=\sqrt{\frac{t}{t_{\min}}},$$

which equals 0.203. The monolayer is therefore still incomplete, even on a perfect sink.

**Find the required concentration.** Solve the boxed condition for $c$ at the given time $t$:

$$c\ge\frac{\Gamma_m}{2}\sqrt{\frac{\pi}{Dt}}.$$

Division by the Avogadro constant gives a minimum of 0.00494 mol/m³, which is 4.94 times the original concentration. This factor is $1/\theta_{\max}$: the largest uptake is proportional to $c$, so the concentration must rise by the same factor by which the coverage bound fell short of one.